**Yamaji angles from directly computed orbit areas**

For a cylindrical Fermi surface with weak interlayer hopping `t`, orbit areas are independent of axial position `K` to first order in `t` when `J0(c kF tan(theta)) = 0`. Here `c` is the layer spacing, `kF` the mean Fermi radius and `theta` the field tilt from the layer normal. The program integrates areas in the tilted plane and asserts the first- and second-order area laws, the angles and the residual spread. It also asserts the elliptical and second-layer hopping results, and the interference, spin, thermal and scattering factors. For `c kF = 4.5` the first angle is 28.12 degrees, against 27.64 degrees from `pi(n - 1/4)`. The frequency spread falls from 34.6 T at zero tilt to 0.041 T at the first angle.

## Program and output

```python
"""
Yamaji angles of a weakly warped cylindrical Fermi surface.
Result under test: for E = hbar^2 (kx^2+ky^2)/(2m) - 2 t cos(c kz), field tilted
by theta from the layer normal, the orbit whose plane cuts the axis at kz = K has
  S cos(theta) = pi kF^2 + pi a J0(x) cos(cK) + O(a^2),
  a = 4 m t/hbar^2,  x = c kF tan(theta),
so S is independent of K to first order in t when J0(x) = 0, which is
approximately tan(theta) = pi (n - 1/4)/(c kF).
Symbols: c layer spacing, kF mean Fermi radius, t interlayer hopping, m in-plane
mass, B field, tau scattering time. Lengths in nm, energies in meV.
Areas are computed by quadrature in the tilted plane itself.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import j0, j1, jn_zeros

# Round model parameters
c = 1.5                 # nm
kF = 3.0                # 1/nm
mass_ratio = 2.0        # m / m_e
t = 0.5                 # meV
B = 15.0                # T
T = 1.0                 # K
tau = 3.0e-12           # s
g_factor = 2.0
elongation = 1.05       # in-plane semi-axis along tilt / kF
t2_ratio = 0.02         # second-layer hopping / t

meV = const.e * 1e-3
m = mass_ratio * const.m_e
h2m = const.hbar**2 / (2 * m) / meV * 1e18      # hbar^2/2m, meV nm^2
kF2 = kF**2
EF = h2m * kF2
a = 2 * t / h2m                                # 4 m t/hbar^2, 1/nm^2
l2 = const.hbar / (const.e * B) * 1e18          # hbar/(eB), nm^2
to_tesla = const.hbar * 1e18 / (2 * np.pi * const.e)   # area -> frequency

NODES = 200
s_mid = -np.pi / 2 + np.pi * (np.arange(NODES) + 0.5) / NODES
sin_s, cos_s = np.sin(s_mid), np.cos(s_mid)


def area(K, theta, u0=kF2, warp=a, warp2=0.0, sx=1.0, sy=1.0):
    """Area of the planar section, integrated along the in-plane coordinate p.
    Surface: (kx/sx)^2+(ky/sy)^2 = u0 + warp cos(c kz) + warp2 cos(2 c kz)."""
    ct, st = np.cos(theta), np.sin(theta)

    def ky_squared(p):
        arg = c * (K - p * st)
        return (u0 - (p * ct / sx)**2 + warp * np.cos(arg)
                + warp2 * np.cos(2 * arg))

    margin = 1.001 * (abs(warp) + abs(warp2))
    inner = np.sqrt(u0 - margin) * sx / ct
    outer = np.sqrt(u0 + margin) * sx / ct
    right = brentq(ky_squared, inner, outer, xtol=1e-14, rtol=1e-14)
    left = brentq(ky_squared, -outer, -inner, xtol=1e-14, rtol=1e-14)
    half, mid = (right - left) / 2, (right + left) / 2
    height = 2 * sy * np.sqrt(ky_squared(mid + half * sin_s))
    return np.sum(height * half * cos_s) * np.pi / NODES


def K_grid(count):
    return 2 * np.pi * np.arange(count) / (count * c)


def areas(theta, count=16, **kw):
    return np.array([area(K, theta, **kw) for K in K_grid(count)])


def harmonic(order, theta, **kw):
    return 2 * np.mean(areas(theta, **kw) * np.cos(order * c * K_grid(16)))


def spread(theta, **kw):
    return np.ptp(areas(theta, 64, **kw))


# Area law: errors must fall as the second and third power of the warping
for deg in (20.0, 40.0):
    th = np.radians(deg)
    x = c * kF * np.tan(th)
    first_err, second_err = [], []
    for w in (0.01 * kF2, 0.005 * kF2):
        K = K_grid(16)
        S = areas(th, warp=w) * np.cos(th)
        first = np.pi * kF2 + np.pi * w * j0(x) * np.cos(c * K)
        second = -np.pi * w**2 * x / (4 * kF2) * j1(2 * x) * np.cos(2 * c * K)
        first_err.append(np.max(abs(S - first)))
        second_err.append(np.max(abs(S - first - second)))
    assert 3.8 < first_err[0] / first_err[1] < 4.2
    assert 7.5 < second_err[0] / second_err[1] < 8.5

# Stationary-phase form of the angular integral, and its zeros
phi = 2 * np.pi * (np.arange(400) + 0.5) / 400
for x in (10.0, 23.0, 40.0):
    integral = np.mean(np.cos(x * np.cos(phi)))
    leading = np.sqrt(2 / (np.pi * x)) * np.cos(x - np.pi / 4)
    assert abs(integral - leading) * x**1.5 < 0.11
n_list = np.arange(1, 5)
zeros = jn_zeros(0, 4)
beta = np.pi * (n_list - 0.25)
assert np.all(abs(8 * beta * (zeros - beta) - 1) < 0.1)
assert np.all(abs(zeros - beta - 1 / (8 * beta)) * beta**3 < 0.1)


# Yamaji angles from the computed areas: the first harmonic in K vanishes
def angle_from_areas(guess, **kw):
    low = np.arctan((guess - 0.5) / (c * kF))
    high = np.arctan((guess + 0.5) / (c * kF))
    return brentq(lambda th: harmonic(1, th, **kw), low, high, xtol=1e-11)


theta_num = np.array([angle_from_areas(b) for b in beta])
theta_bessel = np.arctan(zeros / (c * kF))
theta_asym = np.arctan(beta / (c * kF))
assert np.all(abs(theta_num - theta_bessel) < 1e-5)
single_radius = a * c * np.tan(theta_bessel[-1]) / (2 * np.sqrt(kF2 - a))
assert single_radius < 1

# Residual spread at the Yamaji angles
residual = np.array([spread(th) for th in theta_bessel])
residual_law = (np.pi * a**2 * zeros * abs(j1(2 * zeros))
                / (2 * kF2 * np.cos(theta_bessel)))
assert np.all(abs(residual / residual_law - 1) < 0.06)
spread_zero = spread(0.0)
spread_asym = np.array([spread(th) for th in theta_asym])

# Elliptical section of unchanged area, tilted along a principal axis: only the
# semi-axis in that direction counts
ellipse = dict(sx=elongation, sy=1 / elongation)
theta_ellipse = angle_from_areas(zeros[0] / elongation, **ellipse)
assert abs(theta_ellipse - np.arctan(zeros[0] / (c * kF * elongation))) < 1e-5

# Second-layer hopping
th1 = theta_bessel[0]
a2 = t2_ratio * a
extra = harmonic(2, th1, warp2=a2) - harmonic(2, th1)
extra_law = np.pi * a2 * j0(2 * zeros[0]) / np.cos(th1)
assert abs(extra / extra_law - 1) < 0.01
spread_t2 = spread(th1, warp2=a2)


# Phase sum over orbits (and spins), weighted by dS/dE
def area_slope(theta, u0):
    d = 1e-3 * kF2
    return (areas(theta, 64, u0=u0 + d) - areas(theta, 64, u0=u0 - d)) / (2 * d)


def phase_sum(theta, shifts=(0.0,)):
    total, norm = 0.0, 0.0
    for shift in shifts:
        weight = area_slope(theta, kF2 + shift)
        S = areas(theta, 64, u0=kF2 + shift)
        total += np.sum(weight * np.exp(1j * l2 * S))
        norm += np.sum(weight)
    return abs(total) / norm


angles = [0.0, np.radians(15.0), th1, np.radians(40.0), theta_bessel[1]]
interference = []
for th in angles:
    amplitude = l2 * np.pi * a * j0(c * kF * np.tan(th)) / np.cos(th)
    value = phase_sum(th)
    assert abs(value - abs(j0(amplitude))) < 0.01
    interference.append(value)

# Zeeman splitting
mu_B = const.physical_constants['Bohr magneton'][0]
zeeman = g_factor * mu_B * B / 2 / meV           # shift of each spin, meV
du = zeeman / h2m


def spin_factor(theta):
    return abs(np.cos(np.pi * g_factor * mass_ratio / (2 * np.cos(theta))))


both_spins = phase_sum(th1, (du, -du))
assert abs(both_spins - interference[2] * spin_factor(th1)) < 0.005
spin_angle_gap = (np.arctan(zeros[0] / (c * np.sqrt(kF2 - du)))
                  - np.arctan(zeros[0] / (c * np.sqrt(kF2 + du))))

# Thermal and scattering factors
kT = const.k * T / meV
gamma = const.hbar / (2 * tau) / meV             # Lorentzian half width, meV


def thermal_factor(theta):
    X = 2 * np.pi**2 * const.k * T * m / (const.hbar * const.e * B * np.cos(theta))
    return X / np.sinh(X)


def scattering_factor(theta):
    return np.exp(-np.pi * m / (const.e * B * tau * np.cos(theta)))


phase_rate = l2 * np.mean(area_slope(th1, kF2)) / h2m     # d(phase)/dE, 1/meV
thermal_num = quad(lambda e: np.cos(phase_rate * e)
                   / (4 * kT * np.cosh(e / (2 * kT))**2),
                   -40 * kT, 40 * kT, points=[0.0], limit=300)[0]
assert abs(thermal_num - thermal_factor(th1)) < 1e-3
scatter_num = 2 * quad(lambda e: gamma / np.pi / (e**2 + gamma**2),
                       0, np.inf, weight='cos', wvar=phase_rate)[0]
assert abs(scatter_num - scattering_factor(th1)) < 1e-3

F0 = to_tesla * np.pi * kF2
deg = np.degrees
print(f"layer spacing c = {c:.2f} nm; kF = {kF:.2f} 1/nm; c kF = {c*kF:.3f}")
print(f"mass = {mass_ratio:.2f} m_e; hopping t = {t:.2f} meV")
print(f"field B = {B:.1f} T; temperature = {T:.1f} K; tau = {tau*1e12:.1f} ps")
print(f"Fermi energy = {EF:.2f} meV; t/EF = {t/EF:.5f}")
print(f"warping a = {a:.5f} 1/nm^2; a/kF^2 = {a/kF2:.5f}")
print(f"mean orbit area at theta=0 = {np.pi*kF2:.4f} 1/nm^2")
print(f"mean frequency at theta=0 = {F0:.1f} T")
print(f"frequency spread at theta=0 = {to_tesla*spread_zero:.3f} T")
for i, n in enumerate(n_list):
    print(f"n={n}: Bessel zero = {zeros[i]:.5f}; pi(n-1/4) = {beta[i]:.5f}")
    print(f"  angle: areas {deg(theta_num[i]):.4f}, Bessel "
          f"{deg(theta_bessel[i]):.4f}, asymptotic {deg(theta_asym[i]):.4f} deg")
    print(f"  frequency spread at Bessel angle = {to_tesla*residual[i]:.5f} T "
          f"(second-order law {to_tesla*residual_law[i]:.5f} T)")
    print(f"  frequency spread at asymptotic angle = "
          f"{to_tesla*spread_asym[i]:.4f} T")
print(f"single-radius parameter at n=4 (must be < 1) = {single_radius:.4f}")
for th, value in zip(angles, interference):
    print(f"interference factor at {deg(th):.3f} deg = {value:.5f}")
print("Neglected effects, sized at the first Yamaji angle:")
print(f"residual spread / spread at theta=0 = {residual[0]/spread_zero:.6f}")
print(f"elongation {elongation:.2f} along tilt: angle = {deg(theta_ellipse):.3f} "
      f"deg, shift = {deg(theta_ellipse-th1):.3f} deg")
print(f"t2/t = {t2_ratio:.2f}: frequency spread = {to_tesla*spread_t2:.4f} T")
print(f"Zeeman shift per spin (g={g_factor:.1f}) = {zeeman:.4f} meV; "
      f"angle gap between spins = {deg(spin_angle_gap):.4f} deg")
print(f"Landau spacing = {2*np.pi/phase_rate:.4f} meV; kB T = {kT:.4f} meV")
print(f"Landau index about {F0/(B*np.cos(th1)):.1f}")
print(f"level width hbar/tau = {2*gamma:.4f} meV; c-axis bandwidth 4t = "
      f"{4*t:.2f} meV")
for th, value in ((0.0, interference[0]), (th1, interference[2])):
    sp, tf, sf = spin_factor(th), thermal_factor(th), scattering_factor(th)
    print(f"at {deg(th):.3f} deg: spin factor {sp:.4f}, thermal {tf:.4f}, "
          f"scattering {sf:.4f}")
    print(f"  product with interference factor = {value*sp*tf*sf:.4f}")
print("success")
```

Printed output:

```
layer spacing c = 1.50 nm; kF = 3.00 1/nm; c kF = 4.500
mass = 2.00 m_e; hopping t = 0.50 meV
field B = 15.0 T; temperature = 1.0 K; tau = 3.0 ps
Fermi energy = 171.45 meV; t/EF = 0.00292
warping a = 0.05249 1/nm^2; a/kF^2 = 0.00583
mean orbit area at theta=0 = 28.2743 1/nm^2
mean frequency at theta=0 = 2962.0 T
frequency spread at theta=0 = 34.552 T
n=1: Bessel zero = 2.40483; pi(n-1/4) = 2.35619
  angle: areas 28.1204, Bessel 28.1203, asymptotic 27.6365 deg
  frequency spread at Bessel angle = 0.04129 T (second-order law 0.04124 T)
  frequency spread at asymptotic angle = 0.9943 T
n=2: Bessel zero = 5.52008; pi(n-1/4) = 5.49779
  angle: areas 50.8129, Bessel 50.8129, asymptotic 50.6993 deg
  frequency spread at Bessel angle = 0.08088 T (second-order law 0.08049 T)
  frequency spread at asymptotic angle = 0.4137 T
n=3: Bessel zero = 8.65373; pi(n-1/4) = 8.63938
  angle: areas 62.5253, Bessel 62.5252, asymptotic 62.4863 deg
  frequency spread at Bessel angle = 0.13570 T (second-order law 0.13453 T)
  frequency spread at asymptotic angle = 0.3174 T
n=4: Bessel zero = 11.79153; pi(n-1/4) = 11.78097
  angle: areas 69.1117, Bessel 69.1117, asymptotic 69.0945 deg
  frequency spread at Bessel angle = 0.20317 T (second-order law 0.20068 T)
  frequency spread at asymptotic angle = 0.3330 T
single-radius parameter at n=4 (must be < 1) = 0.0345
interference factor at 0.000 deg = 0.29289
interference factor at 15.000 deg = 0.17548
interference factor at 28.120 deg = 0.99998
interference factor at 40.000 deg = 0.40255
interference factor at 50.813 deg = 0.99993
Neglected effects, sized at the first Yamaji angle:
residual spread / spread at theta=0 = 0.001195
elongation 1.05 along tilt: angle = 26.974 deg, shift = -1.146 deg
t2/t = 0.02: frequency spread = 0.1459 T
Zeeman shift per spin (g=2.0) = 0.8683 meV; angle gap between spins = 0.1206 deg
Landau spacing = 0.7658 meV; kB T = 0.0862 meV
Landau index about 223.9
level width hbar/tau = 0.2194 meV; c-axis bandwidth 4t = 2.00 meV
at 0.000 deg: spin factor 1.0000, thermal 0.5636, scattering 0.4521
  product with interference factor = 0.0746
at 28.120 deg: spin factor 0.6668, thermal 0.4876, scattering 0.4065
  product with interference factor = 0.1322
success
```
